# Linear tetrahedron integration of the phonon transport distribution: verification in Python

```python
"""Linear tetrahedron integration of the phonon transport distribution.

Result under test: the zone average <F delta(level - w)> is a sum of plane
section areas over constant gradients, with w and F linear in each tetrahedron.
It has no broadening parameter. Its error is O(h^2) for smooth-weighted
integrals and for regular level surfaces curved in both directions, but O(h)
for flat sheets parallel to mesh planes and close to a band edge.
w: band (test bands: dimensionless; tungsten: frequency in THz)
F: quantity carried by the mode (tungsten: v^2 tau / 3 in m^2/s)
h: mesh spacing; n: number of mesh intervals along a cube edge
Tungsten wave vectors are in units of 2 pi / a. The cube [0,1]^3 holds half a
Brillouin zone and, by mirror symmetry, gives the full zone average.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.special import iv


def mesh(shape):
    """Nodes (unit cube) and corner indices of six tetrahedra per cell."""
    shape = np.array(shape)
    nodes = np.indices(shape + 1).reshape(3, -1).T / shape
    cells = np.indices(shape).reshape(3, -1).T
    blocks = []
    for order in itertools.permutations(range(3)):
        corner = np.zeros(3, int)
        path = [corner.copy()]
        for axis in order:
            corner[axis] += 1
            path.append(corner.copy())
        blocks.append(np.stack([np.ravel_multi_index((cells + p).T, shape + 1)
                                for p in path], axis=1))
    return nodes, np.concatenate(blocks)


def corners(w, f, tets):
    """Corner values of w and f, sorted by w in each tetrahedron."""
    w, f = w[tets], f[tets]
    order = np.argsort(w, axis=1)
    return np.take_along_axis(w, order, 1), np.take_along_axis(f, order, 1)


def delta_average(level, w, f):
    """Average of f*delta(level-w) over tetrahedra of equal volume."""
    total = 0.0
    for case in (1, 2, 3):
        cut = (w[:, case - 1] < level) & (level <= w[:, case])
        if not cut.any():
            continue
        e, g = w[cut].T, f[cut].T

        def share(i, j):
            return (level - e[i]) / (e[j] - e[i])

        def value(i, j):
            return g[i] + share(i, j) * (g[j] - g[i])

        if case == 1:
            area = 3 * share(0, 1) * share(0, 2) / (e[3] - e[0])
            total += np.sum(area * (value(0, 1) + value(0, 2) + value(0, 3))) / 3
        elif case == 3:
            area = 3 * (1 - share(1, 3)) * (1 - share(2, 3)) / (e[3] - e[0])
            total += np.sum(area * (value(0, 3) + value(1, 3) + value(2, 3))) / 3
        else:
            area = 3 * share(0, 3) * (1 - share(1, 3)) / (e[2] - e[0])
            total += np.sum(area * (value(0, 2) + value(0, 3) + value(1, 3))) / 3
            area = 3 * share(1, 3) * (1 - share(1, 2)) / (e[2] - e[0])
            total += np.sum(area * (value(0, 2) + value(1, 3) + value(1, 2))) / 3
    return total / len(w)


# ---- section formula against explicit polygon geometry ----
def polygon_average(level, points, w, f):
    edges = points[1:] - points[0]
    grad_w = np.linalg.solve(edges, w[1:] - w[0])
    grad_f = np.linalg.solve(edges, f[1:] - f[0])
    hits = []
    for i, j in itertools.combinations(range(4), 2):
        if (w[i] - level) * (w[j] - level) < 0:
            t = (level - w[i]) / (w[j] - w[i])
            hits.append(points[i] + t * (points[j] - points[i]))
    hits = np.array(hits)
    normal = grad_w / np.linalg.norm(grad_w)
    centre = hits.mean(axis=0)
    axis1 = (hits[0] - centre) / np.linalg.norm(hits[0] - centre)
    axis2 = np.cross(normal, axis1)
    angle = np.arctan2((hits - centre) @ axis2, (hits - centre) @ axis1)
    hits = hits[np.argsort(angle)]
    total = 0.0
    for k in range(1, len(hits) - 1):
        tri = hits[[0, k, k + 1]]
        area = np.linalg.norm(np.cross(tri[1] - tri[0], tri[2] - tri[0])) / 2
        total += area * np.mean(f[0] + (tri - points[0]) @ grad_f)
    volume = abs(np.linalg.det(edges)) / 6
    return total / np.linalg.norm(grad_w) / volume


rng = np.random.default_rng(4)
worst_section = 0.0
for _ in range(40):
    points, w4, f4 = rng.random((4, 3)), np.sort(rng.random(4)), 1 + rng.random(4)
    for k in range(3):
        level = w4[k] + 0.37 * (w4[k + 1] - w4[k])
        exact = polygon_average(level, points, w4, f4)
        got = delta_average(level, w4[None], f4[None])
        worst_section = max(worst_section, abs(got / exact - 1))
assert worst_section < 1e-7
print(f"section formula vs polygon, worst relative error: {worst_section:.1e}")


# ---- curved test band w = 3 - cos x - cos y - cos z, F = sin(x)^2 ----
def octant(count):
    """Directions and solid-angle weights on one eighth of the sphere."""
    t, g = np.polynomial.legendre.leggauss(count)
    t, g = (t + 1) / 2, g / 2
    c, phi = np.meshgrid(t, t * np.pi / 2, indexing="ij")
    s = np.sqrt(1 - c**2)
    u = np.stack([s * np.cos(phi), s * np.sin(phi), c], axis=-1).reshape(-1, 3)
    return u, (np.outer(g, g) * np.pi / 2).ravel()


U, SOLID = octant(40)


def sphere_average(level, transport=True):
    """Same average by radial root finding and angular quadrature."""
    low, high = np.zeros(len(U)), np.pi / U.max(axis=1)
    for _ in range(60):
        r = (low + high) / 2
        above = 3 - np.cos(r[:, None] * U).sum(axis=1) > level
        high, low = np.where(above, r, high), np.where(above, low, r)
    x = r[:, None] * U
    f = np.sin(x[:, 0])**2 if transport else 1.0
    slope = (np.sin(x) * U).sum(axis=1)
    return np.sum(SOLID * r**2 * f / slope) / np.pi**3


def rms(values):
    return np.sqrt(np.mean(np.square(values)))


levels = np.linspace(0.6, 1.6, 15)
reference = np.array([sphere_average(e) for e in levels])
curved, edge = {}, {}
for n in (12, 24, 48):
    nodes, tets = mesh((n, n, n))
    x = np.pi * nodes
    band = 3 - np.cos(x).sum(axis=1)
    w, f = corners(band, np.sin(x[:, 0])**2, tets)
    curved[n] = rms([delta_average(e, w, f) for e in levels] / reference - 1)
    near = 0.8 * (np.pi / n)**2
    edge[n] = abs(delta_average(near, w, np.ones_like(f))
                  - sphere_average(near, False))
    print(f"curved band n={n}: rms relative error {curved[n]:.3e}; "
          f"band-edge DOS error {edge[n]:.3e}")
order_curved = np.log(curved[12] / curved[48]) / np.log(4)
order_edge = np.log(edge[12] / edge[48]) / np.log(4)
assert 1.7 < order_curved < 2.3
assert 0.8 < order_edge < 1.2
print(f"order, curved regular surfaces: {order_curved:.2f}")
print(f"order, within 0.8 h^2 of the band edge: {order_edge:.2f}")


# ---- Gaussian broadening of the same band: noise and bias ----
def gaussian_average(level, sigma, n):
    t = (np.arange(n) + 0.5) * np.pi / n
    c = np.cos(t)
    band = 3 - c[:, None, None] - c[None, :, None] - c[None, None, :]
    f = np.sin(t)[:, None, None]**2
    peak = np.exp(-0.5 * ((level - band) / sigma)**2)
    return np.mean(f * peak) / (sigma * np.sqrt(2 * np.pi))


spacing = np.pi / 24
broadened = {}
for ratio in (0.1, 0.3, 1.0, 3.0):
    values = [gaussian_average(e, ratio * spacing, 24) for e in levels]
    broadened[ratio] = rms(values / reference - 1)
    print(f"Gaussian n=24, width/h={ratio}: rms relative error "
          f"{broadened[ratio]:.3e}")
assert curved[24] < min(broadened[0.1], broadened[3.0])
sigma, e0, step = 0.08, 0.8, 0.02
second = (sphere_average(e0 + step) - 2 * sphere_average(e0)
          + sphere_average(e0 - step)) / step**2
bias = gaussian_average(e0, sigma, 64) - sphere_average(e0)
assert abs(bias / (sigma**2 * second / 2) - 1) < 0.05
print(f"Gaussian bias at width {sigma}: {bias:.4e}, "
      f"predicted {sigma**2 * second / 2:.4e}")

# ---- flat sheets: w = 1 - cos x; fixed level and weighted integral ----
flat_levels = np.linspace(0.4, 1.6, 401)
flat_exact = 1 / (np.pi * np.sqrt(1 - (1 - flat_levels)**2))
fine = (np.arange(1920) + 0.5) * np.pi / 1920
flat, weighted = {}, {}
for n in (16, 64):
    nodes, tets = mesh((n, 1, 1))
    band = 1 - np.cos(np.pi * nodes[:, 0])
    w, f = corners(band, np.ones(len(band)), tets)
    flat[n] = rms([delta_average(e, w, f) for e in flat_levels] / flat_exact - 1)
    dos = np.array([delta_average(1 - np.cos(t), w, f) for t in fine])
    integral = np.sum(np.exp(np.cos(fine) - 1) * dos * np.sin(fine)) * np.pi / 1920
    weighted[n] = abs(integral - np.exp(-1) * iv(0, 1))
    print(f"flat band n={n}: fixed-level rms error {flat[n]:.3e}; "
          f"weighted-integral error {weighted[n]:.3e}")
order_flat = np.log(flat[16] / flat[64]) / np.log(4)
order_weighted = np.log(weighted[16] / weighted[64]) / np.log(4)
assert 0.85 < order_flat < 1.15
assert 1.8 < order_weighted < 2.2
print(f"order, flat sheets at fixed level: {order_flat:.2f}")
print(f"order, flat sheets, weighted integral: {order_weighted:.2f}")

# ---- tungsten: central springs, rough round parameters ----
A = 0.316e-9                      # cubic lattice constant, m
MASS = 183.84 * sc.atomic_mass    # kg
K1, K2 = 80.0, 50.0               # first and second neighbour springs, N/m
TAU0, NU0 = 4e-12, 5.0            # intrinsic lifetime (s) at frequency NU0 (THz)
GRAIN, TEMP = 100e-9, 300.0       # grain size (m), temperature (K)
DOS_EF, COUPLING = 0.2, 0.3       # per eV, atom and spin; electron-phonon lambda
RHO_E = 5e-8                      # rough electrical resistivity, ohm m
VOLUME = A**3 / 2
bonds = [np.array(s) / 2 for s in itertools.product((-1, 1), repeat=3)]
bonds += [sign * row for row in np.eye(3) for sign in (-1, 1)]
BONDS = np.array(bonds)
SPRING = np.array([K1] * 8 + [K2] * 6)
UNIT = BONDS / np.linalg.norm(BONDS, axis=1)[:, None]
FORCE = np.einsum("r,ri,rj->rij", SPRING, UNIT, UNIT) / MASS
SLOPE = np.einsum("rc,rij->rcij", BONDS * A, FORCE)


def phonons(q, electrons=False):
    """Frequencies (THz), F = v^2 tau / 3 (m^2/s) and velocities (m/s)."""
    phase = 2 * np.pi * q @ BONDS.T
    dyn = (2 * np.sin(phase / 2)**2 @ FORCE.reshape(14, 9)).reshape(-1, 3, 3)
    lam, vec = np.linalg.eigh(dyn)
    omega = np.sqrt(np.maximum(lam, 1e-300))
    grad = (np.sin(phase) @ SLOPE.reshape(14, 27)).reshape(-1, 3, 3, 3)
    v = np.einsum("nis,ncis->nsc", vec, grad @ vec[:, None]) / (2 * omega[..., None])
    nu = omega / (2 * np.pi) * 1e-12
    speed2 = np.sum(v**2, axis=2)
    rate = (nu / NU0)**2 / TAU0 + np.sqrt(speed2) / GRAIN
    if electrons:
        rate = rate + electron_rate(nu)
    return nu, speed2 / 3 / rate, v


def electron_rate(nu):
    """Golden-rule damping by electrons, coupling shared by three branches."""
    quantum = sc.h * nu * 1e12 / sc.e
    return 2 * np.pi * DOS_EF * COUPLING / 3 * quantum**2 * sc.e / sc.hbar


def heat_capacity(nu):
    half = sc.h * nu * 1e12 / (2 * sc.k * TEMP)
    return sc.k * (half / np.sinh(half))**2


c11, c44 = (2 * K1 / 3 + 2 * K2) / A, 2 * K1 / (3 * A)
density = MASS / VOLUME
sound = np.linalg.norm(phonons(np.array([[1e-3, 0, 0]]))[2][0], axis=1)
assert abs(sound[2] / np.sqrt(c11 / density) - 1) < 1e-4
assert abs(sound[0] / np.sqrt(c44 / density) - 1) < 1e-4
q0, dq = np.array([[0.31, 0.17, 0.08]]), np.array([[1e-5, 0, 0]])
numeric = (phonons(q0 + dq)[0] - phonons(q0 - dq)[0])[0] / 2e-5 * A * 1e12
assert np.allclose(numeric, phonons(q0)[2][0, :, 0], rtol=1e-5, atol=0.1)
print(f"W inputs: a={A*1e9:.3f} nm, springs {K1:.0f} and {K2:.0f} N/m, "
      f"mass {MASS/sc.atomic_mass:.2f} u")
print(f"W inputs: tau0={TAU0*1e12:.0f} ps at {NU0:.0f} THz, "
      f"grain {GRAIN*1e9:.0f} nm, T={TEMP:.0f} K")
print(f"W model stiffness: C11={c11/1e9:.0f} GPa, C12=C44={c44/1e9:.0f} GPa")
print(f"W sound speeds along [100]: L {sound[2]:.0f} m/s, T {sound[0]:.0f} m/s")

# A tiny shift gives every node, also the zone centre, a definite direction.
NUDGE = 1e-5 * np.array([0.9, 0.5, 0.2])
kappa = {}
for n in (8, 16, 32):
    nodes, tets = mesh((n, n, n))
    nu, f, _ = phonons(nodes + NUDGE)
    pairs = [corners(nu[:, s], f[:, s], tets) for s in range(3)]
    w, f = (np.concatenate([p[k] for p in pairs]) for k in (0, 1))
    top = nu.max()
    grid = (np.arange(240) + 0.5) * top / 240
    xi = np.array([3 * delta_average(e, w, f) for e in grid]) / VOLUME
    kappa[n] = np.sum(heat_capacity(grid) * xi) * top / 240
    if n == 16:
        ones = np.ones_like(w)
        count = sum(3 * delta_average(e, w, ones) for e in grid) * top / 240
        assert abs(count / 3 - 1) < 0.01
        print(f"W modes per atom from integrated DOS, n=16: {count:.4f}")
print(f"W highest frequency: {top:.3f} THz")

# Transport distribution at one frequency by radial root finding.
NU_TEST = 2.5
directions, solid = octant(24)
low, high = np.zeros((len(directions), 3)), np.full((len(directions), 3), 0.5)
for _ in range(40):
    r = (low + high) / 2
    above = np.stack([phonons(r[:, s, None] * directions)[0][:, s]
                      for s in range(3)], axis=1) > NU_TEST
    high, low = np.where(above, r, high), np.where(above, low, r)
radial = 0.0
for s in range(3):
    nu_s, f_s, v_s = phonons(r[:, s, None] * directions)
    assert np.allclose(nu_s[:, s], NU_TEST, atol=1e-6)
    slope = np.sum(v_s[:, s] * directions, axis=1) / A * 1e-12
    radial += 4 * np.sum(solid * r[:, s]**2 * f_s[:, s] / slope) / VOLUME
tetra = 3 * delta_average(NU_TEST, w, f) / VOLUME
assert abs(tetra / radial - 1) < 0.03
print(f"W Xi({NU_TEST} THz), n=32: {tetra:.4e} 1/(m s THz); "
      f"radial quadrature {radial:.4e}")
for e in (1.0, 2.0, 3.0, 4.0, 5.0):
    value = 3 * delta_average(e, w, f) / VOLUME
    print(f"W at {e:.0f} THz: Xi={value:.3e} 1/(m s THz), "
          f"c*Xi={heat_capacity(e)*value:.3f} W/(m K THz)")

# Conductivity by a direct mode sum, which contains no delta function.
t = (np.arange(32) + 0.5) / 32
q = np.stack(np.meshgrid(t, t, t, indexing="ij"), axis=-1).reshape(-1, 3)
nu, f, _ = phonons(q)
direct = 3 * np.mean(heat_capacity(nu) * f) / VOLUME
damped = 3 * np.mean(heat_capacity(nu) * phonons(q, True)[1]) / VOLUME
for n in kappa:
    print(f"W lattice conductivity, tetrahedra n={n}: {kappa[n]:.3f} W/(m K)")
print(f"W lattice conductivity, direct mode sum: {direct:.3f} W/(m K)")
assert abs(kappa[32] / direct - 1) < 0.01

# Effects left out of the example, sized with its own numbers.
lorenz = np.pi**2 / 3 * (sc.k / sc.e)**2
print(f"left out: rough inputs N={DOS_EF} /(eV atom spin), lambda={COUPLING}, "
      f"resistivity {RHO_E*1e8:.0f} uOhm cm")
print(f"left out: electronic conductivity about {lorenz*TEMP/RHO_E:.0f} W/(m K)")
print(f"left out: phonon-electron rate at {NU0:.0f} THz "
      f"{electron_rate(NU0)*1e-12:.3f} 1/ps, intrinsic {1e-12/TAU0:.3f} 1/ps")
print(f"left out: lattice conductivity with that rate {damped:.2f} W/(m K)")
print(f"left out: physical linewidth at {NU0:.0f} THz "
      f"{1e-12/(2*np.pi*TAU0):.4f} THz")
print("every check passed")
```

Output:

```
section formula vs polygon, worst relative error: 2.5e-14
curved band n=12: rms relative error 9.406e-03; band-edge DOS error 1.250e-03
curved band n=24: rms relative error 2.296e-03; band-edge DOS error 6.215e-04
curved band n=48: rms relative error 5.637e-04; band-edge DOS error 3.103e-04
order, curved regular surfaces: 2.03
order, within 0.8 h^2 of the band edge: 1.01
Gaussian n=24, width/h=0.1: rms relative error 1.156e-01
Gaussian n=24, width/h=0.3: rms relative error 1.151e-02
Gaussian n=24, width/h=1.0: rms relative error 6.580e-03
Gaussian n=24, width/h=3.0: rms relative error 6.478e-02
Gaussian bias at width 0.08: 9.6017e-05, predicted 9.5772e-05
flat band n=16: fixed-level rms error 2.487e-02; weighted-integral error 6.654e-04
flat band n=64: fixed-level rms error 5.715e-03; weighted-integral error 4.164e-05
order, flat sheets at fixed level: 1.06
order, flat sheets, weighted integral: 2.00
W inputs: a=0.316 nm, springs 80 and 50 N/m, mass 183.84 u
W inputs: tau0=4 ps at 5 THz, grain 100 nm, T=300 K
W model stiffness: C11=485 GPa, C12=C44=169 GPa
W sound speeds along [100]: L 5008 m/s, T 2953 m/s
W modes per atom from integrated DOS, n=16: 2.9982
W highest frequency: 7.211 THz
W Xi(2.5 THz), n=32: 2.4200e+23 1/(m s THz); radial quadrature 2.4177e+23
W at 1 THz: Xi=8.629e+22 1/(m s THz), c*Xi=1.189 W/(m K THz)
W at 2 THz: Xi=2.044e+23 1/(m s THz), c*Xi=2.799 W/(m K THz)
W at 3 THz: Xi=2.666e+23 1/(m s THz), c*Xi=3.611 W/(m K THz)
W at 4 THz: Xi=2.943e+23 1/(m s THz), c*Xi=3.928 W/(m K THz)
W at 5 THz: Xi=2.318e+23 1/(m s THz), c*Xi=3.035 W/(m K THz)
W lattice conductivity, tetrahedra n=8: 15.643 W/(m K)
W lattice conductivity, tetrahedra n=16: 15.875 W/(m K)
W lattice conductivity, tetrahedra n=32: 15.958 W/(m K)
W lattice conductivity, direct mode sum: 16.009 W/(m K)
left out: rough inputs N=0.2 /(eV atom spin), lambda=0.3, resistivity 5 uOhm cm
left out: electronic conductivity about 147 W/(m K)
left out: phonon-electron rate at 5 THz 0.082 1/ps, intrinsic 0.250 1/ps
left out: lattice conductivity with that rate 12.84 W/(m K)
left out: physical linewidth at 5 THz 0.0398 THz
every check passed
```
